Inverse-time shrinkage of a square facet and its finite closing time

**A facet three layers from closing**

Consider a pyramid with a small square top. Its four sides do not grow, so each new layer on the top has a smaller upper face than the layer below. Let one layer reduce the side of the square by δ, and let the side now be 3δ. A layer starts when one nucleus appears somewhere on the top, and it then spreads at once. With J nuclei per unit area and time, the mean waits on squares of side 3δ, 2δ and δ are

1/(9Jδ²), 1/(4Jδ²), 1/(Jδ²).

The mean time to close the top is their sum, (49/36)/(Jδ²), or about 1.36/(Jδ²). It is finite, and the last layer takes 36/49 of it.

A continuum description replaces the three jumps by a smooth decrease at the rate dL/dt = −δ·JL². Its solution, derived below, is 1/L = 1/(3δ) + Jδt. At the mean closing time of the layers it gives L ≈ 0.59δ, and it never gives zero. The missing closing time thus comes from a smooth description that fails for the last few layers, while the inverse-time law can hold as long as many layers remain. The theorem makes this precise for a facet of many layers.

**Assumptions**

The top is a square of side L(t), with L(0) = L0. Its height z is measured from the initial top. The sides are inclined at θ to the horizontal, with 0 < θ < 90°, and the layer height is h.

A1. The sides do not grow.
A2. Nuclei appear independently and uniformly over the top, at constant J.
A3. A layer spreads in a time much shorter than the wait for its nucleus.
A4. L0 = Nδ with N a whole number. The last layer, nucleated on a square of side δ, closes the top.

**Lemma 1 (geometry)**

Each layer reduces the side by δ = 2h cot θ.

*Proof.* Place the x axis perpendicular to one upper edge, with its origin at the centre of the top. The unit normal of that side is (sin θ, cos θ) in the (x, z) plane. Let the side advance along its normal at speed s, so that the case s = 0 can be compared with others later. Its plane is

x sin θ + z cos θ = (L0/2) sin θ + st.

The edge lies at x = L/2. Solving for L gives

L = L0 − 2z cot θ + 2st/sin θ. (1)

For s = 0, raising z by h lowers L by 2h cot θ. ∎

Differentiating (1), with V = dz/dt, gives

dL/dt = −2V cot θ + 2s/sin θ. (2)

**Lemma 2 (growth rate and its condition)**

Under A2 and A3 the mean growth rate at side L is V = hJL². If islands are squares aligned with the facet, whose edges advance at speed v, the expected number of further nuclei on the area not yet covered by the first island is (7/15)JL³/v.

*Proof.* Independent nucleation at total rate JL² gives probability exp(−JL²t) that no nucleus has appeared by time t. The mean wait is the integral of this probability, 1/(JL²). One height h per mean wait gives V.

For the second claim, let the first nucleus be at P. A point Q is covered after a time d/v, where d is the larger of |x_P − x_Q| and |y_P − y_Q|. Until then Q can host another nucleus, so the expected number is J times the integral of d/v over Q. Averaged over P, this is JL²·⟨d⟩/v.

For two random points in a unit square, one coordinate difference is below u with probability 1 − (1 − u)² = 2u − u². Both are below u with probability (2u − u²)². Hence

⟨d⟩/L = ∫₀¹ [1 − (2u − u²)²] du
= 1 − ∫₀¹ (4u² − 4u³ + u⁴) du
= 1 − (4/3 − 1 + 1/5) = 7/15. ∎

Nuclei may also form on top of the spreading island. Spreading takes at most L/v and the island area is at most L², so their expected number is at most JL³/v. Assumption A3 therefore means JL³/v ≪ 1. At fixed v the condition improves as the facet shrinks.

**Theorem**

Let T0 = 1/(Jδ²), τ = t/T0 and m = L/δ.

(a) In the continuum limit, L(t) = L0/(1 + JδL0t). At late times L → 1/(Jδt), independently of L0, and L reaches zero at no finite time.

(b) In the layer model the mean closing time is T0 Σ 1/k², with k from 1 to N. For large N it tends to π²T0/6, with relative standard deviation √(2/5).

(c) To leading order for m ≫ 1, the mean lies below the continuum value M = 1/(τ + 1/N) by at most about 1/6 of a layer, and the variance is (M/3)[1 − (M/N)³]. The inverse-time law holds in the window 1/(JδL0) ≪ t ≪ 1/(Jδ²).

(d) For t ≫ T0 the mean side tends to δ·[2N/(N + 1)]·exp(−t/T0).

**Proof of (a)**

Put V = hJL² and s = 0 in (2):

dL/dt = −2h cot θ·JL² = −JδL².

Then d(1/L)/dt = −L⁻² dL/dt = Jδ, and integration gives

1/L = 1/L0 + Jδt. (3)

Multiplying out gives the stated L(t). The first term on the right is negligible once t ≫ 1/(JδL0). The time to reach a small side ε is

t(ε) = (1/ε − 1/L0)/(Jδ),

which grows without limit as ε → 0. ∎

The cause is the vanishing nucleation area. If V were constant, (2) would give closing at t = L0 tan θ/(2V). More generally, for dL/dt proportional to −L^p the closing time is proportional to ∫ L^(−p) dL taken down to zero, which is finite for p < 1 and infinite for p ≥ 1. Single-nucleus growth has p = 2.

**Proof of (b)**

With m layers left, the wait is exponentially distributed with rate J(mδ)² = m²/T0. Its mean is T0/m² and its variance T0²/m⁴. The waits are independent, so both add:

mean = T0 Σ 1/k², variance = T0² Σ 1/k⁴.

The infinite sums follow from Euler's product for the sine,

sin y/y = Π (1 − y²/(π²k²)), k = 1, 2, 3, …

The logarithm of the right side is −(y²/π²) Σ 1/k² − (y⁴/(2π⁴)) Σ 1/k⁴ − …. On the left, sin y/y = 1 − y²/6 + y⁴/120 − …, whose logarithm is

−y²/6 + y⁴/120 − (1/2)(y²/6)² + … = −y²/6 − y⁴/180 + ….

Equal powers give Σ 1/k² = π²/6 and Σ 1/k⁴ = π⁴/90. The squared relative deviation is (π⁴/90)/(π⁴/36) = 2/5. ∎

**Proof of (c)**

The step m → m − 1 has rate m² in the time τ. Let μ = ⟨m⟩ and σ² = ⟨m²⟩ − μ². A step changes m by −1 and m² by −2m + 1, so

dμ/dτ = −⟨m²⟩ = −μ² − σ², (4)
d⟨m²⟩/dτ = −2⟨m³⟩ + ⟨m²⟩.

Write m = μ + x, so that ⟨m³⟩ = μ³ + 3μσ² + ⟨x³⟩. Subtracting d(μ²)/dτ = −2μ(μ² + σ²) gives

dσ²/dτ = −2μ³ − 6μσ² − 2⟨x³⟩ + μ² + σ² + 2μ³ + 2μσ²
= μ² − 4μσ² + σ² − 2⟨x³⟩.

For many small independent steps σ² and ⟨x³⟩ are both of order μ. The first two terms are then of order μ² and the last two of order μ. Keeping the leading terms, and dividing by dμ/dτ ≈ −μ², gives

dσ²/dμ = 4σ²/μ − 1.

The general solution is σ² = μ/3 + Cμ⁴: the left side is 1/3 + 4Cμ³, and the right side is 4/3 + 4Cμ³ − 1. All facets start with m = N, so σ² = 0 there and C = −1/(3N³). This is the stated variance, since μ ≈ M at this order.

For the mean, put μ = M + c in (4), with dM/dτ = −M². To first order, dc/dτ = −2Mc − σ². Division by −M² gives

dc/dM = 2c/M + (1/(3M))[1 − (M/N)³].

The solution with c = 0 at M = N is

c = −1/6 + M²/(2N²) − M³/(3N³). (5)

To check it, dc/dM = M/N² − M²/N³. The right side is −1/(3M) + M/N² − 2M²/(3N³) + 1/(3M) − M²/(3N³), which is the same. As dc/dM ≥ 0 for M ≤ N, c stays between −1/6 and 0 at this order. Higher orders carry it slightly past −1/6 as M falls: for N = 200 the master equation gives −0.170 at M = 5 and −0.176 at M = 2.

The continuum law thus needs M ≫ 1. Forgetting N needs τ ≫ 1/N, and then M ≈ 1/τ, so M ≫ 1 means τ ≪ 1. In ordinary time these two conditions are the stated window. ∎

The relative spread of the side in the window is about 1/√(3M). It grows as the facet shrinks, because fewer and longer waits then decide the outcome.

**Proof of (d)**

Let P₁(τ) be the probability that one layer is left. Closing occurs from this state at rate 1, so P₁ is also the probability density of the closing time. The mean of exp(−pτ) over a sum of independent exponential waits is the product of the separate means,

Π k²/(k² + p), k = 1 to N.

This is the Laplace transform of P₁. Its partial fractions give a sum of terms exp(−k²τ), the slowest being exp(−τ), from the pole p = −1. Its coefficient is the product of the other factors at p = −1:

Π k²/(k² − 1) = [Π k/(k − 1)]·[Π k/(k + 1)], k = 2 to N.

The first bracket telescopes to N and the second to 2/(N + 1). States with m ≥ 2 involve decay rates of 4 or more, so at late times ⟨m⟩ → P₁ → [2N/(N + 1)] exp(−τ). ∎

This mean is taken over many facets, most of which have already closed. For N = 200 and τ = 5 it is 0.0134 layers, while the continuum formula gives 0.200.

**Remark 1: the nucleus has a size**

Constant J cannot hold down to L = δ if a critical nucleus does not fit on a top of that side. Let γ be the step energy per length, Δμ the free energy gained per unit of crystal added, and Ω the area of that unit in a layer. A circular island of radius r has free energy

G(r) = 2πrγ − πr²Δμ/Ω.

Setting dG/dr = 0 gives r* = γΩ/Δμ. Inserting this gives the barrier G* = 2πγ²Ω/Δμ − πγ²Ω/Δμ = πγ²Ω/Δμ. The critical nucleus has i* = πr*²/Ω = G*/Δμ units.

A finished layer also changes the facet areas around its rim. In terms of facet energies per area, the cost per rim length is h(γ_side/sin θ − γ_top cot θ). This is a difference of two larger terms, and it can be well above γ, well below it, or near zero. If it equals γ, which is an assumption about size, the layer has free energy 4Lγ − L²Δμ/Ω, if the difference δ between its lower and upper sides is neglected. It is negative for L > 4γΩ/Δμ = 4r*. Below that side a complete layer does not pay, so for δ < 4r* the closing time in (b) belongs to the idealized model.

Before this point, a nucleus that must keep its centre r* from the rim has the area (L − 2r*)² available. With u = L − 2r*, du/dt = −Jδu², so

1/(L − 2r*) = 1/(L0 − 2r*) + Jδt. (6)

The excess over 2r* then follows the inverse-time law, instead of L itself.

**Remark 2: sides that grow slowly**

With s > 0, (2) becomes dL/dt = −Jδ(L² − L*²), where JδL*² = 2s/sin θ. Since δ = 2h cos θ/sin θ,

L* = √(s/(hJ cos θ)).

For L0 > L* the solution is

L = L* coth[JδL*t + artanh(L*/L0)],

because the derivative of coth q is 1 − coth² q. The facet stops shrinking at L*, however small s is, provided the continuum description still holds there.

**Remark 3: easier nucleation at the rim**

Suppose that in a strip of width r* along the rim the nucleation rate is larger by a factor ρ. Neglecting corners, the excess rate is J(ρ − 1)·4r*L = JcL, with c = 4r*(ρ − 1). Then dL/dt = −Jδ(L² + cL), and y = 1/L obeys dy/dt = Jδ(1 + cy). Its solution is

1/L + 1/c = (1/L0 + 1/c) exp(Jδct).

Neglecting corners needs L ≫ r*. For r* ≪ L ≪ c, a range that exists only if ρ ≫ 1, the side decays nearly exponentially and the inverse-time law is lost. Once L < 2r* the strip covers the whole top and the nucleation rate is ρJL², so there is still no continuum closing time.

**Worked example: a GaAs pyramid**

Take a GaAs (001) top between {110} sides, so θ = 45°. With lattice constant 0.5653 nm, h is half of it and δ = 2h equals it. Let N = 200, hence L0 = 113.06 nm, and let J = 3.0×10⁻⁵ nm⁻² s⁻¹. The window of the idealized model runs from 522 s to 1.04×10⁵ s. After 3600 s, (3) gives

1/L = 1/113.06 + 3.0×10⁻⁵ × 0.5653 × 3600 = 0.00884 + 0.06105 = 0.0699 nm⁻¹,

so L = 14.3 nm. The asymptote 1/(Jδt) is 16.4 nm, still 14% above this, because the run lasts about seven times the opening time of the window.

The master equation of the layer model gives a mean of 14.22 nm and a standard deviation of 1.64 nm. The mean lies 0.09 nm below the continuum value. Equation (5), with M = 14.31/0.5653 = 25.3, gives c = −0.16 layers, which is the same 0.09 nm. A simulation of 3000 facets with nuclei thrown at random in space and time gives 14.22 nm and 1.67 nm.

The mean closing time is 1.640T0 = 1.71×10⁵ s, or 47.5 h, with relative deviation 0.63. The last ten layers take 94.5% of it. For rough values γ = 0.35 eV/nm, Δμ = 0.060 eV and Ω = 0.1598 nm² per GaAs pair, r* = 0.35 × 0.1598/0.060 = 0.93 nm, and the barrier is 1.02 eV. The limit 4r* = 3.7 nm is reached after 1.53×10⁴ s in continuum theory, long before the formal closing time. It also comes before the formal end of the window, so for these values the later part of the window lies outside the physical range of the model.

**Comparison with real growth**

The example is modelled on selective-area vapour-phase epitaxy at 973 K, with a planar rate of one layer per second, about 1 µm/h. These are rough typical conditions, but J is a chosen value, neither measured nor derived from the barrier above. Classical nucleation theory with that barrier can give a J larger by orders of magnitude. Many nuclei would then form in each layer at L0, and A3 would fail. The example therefore illustrates the model and does not predict the growth of a real GaAs pyramid. The following changes are made one at a time, all else held fixed, and the sides are those after one hour, against 14.3 nm.

- Rim nucleation with a barrier lower by 0.10 eV, corners neglected as in Remark 3: about 10.5 nm (10.7 nm with the exact strip area).
- Δμ higher by 0.001 eV, with the prefactor of J fixed: J rises by 22%, and the side is 12.0 nm.
- Nuclei excluded from the rim, equation (6): 16.1 nm.
- Sides growing at a thousandth of the planar rate: 15.4 nm, with arrest at L* = 6.9 nm.
- A dead time of 1 s added for every layer: 14.9 nm. This overstates the effect of spreading, because the next layer can nucleate on the island while it spreads. With 1 s to cross the facet and such nucleation allowed, the mean side rises by only about 0.3 nm.
- Temperature higher by 5 K at fixed Δμ and prefactor: 13.5 nm. This is not the effect of heating at fixed supply, where Δμ falls. For an assumed evaporation enthalpy of 2.5 to 4.5 eV and the same prefactor, J then drops by a factor of about 20 to 1600, and the side stays between 87 and 113 nm.

The largest decrease in this list, roughly a quarter, comes from the rim. Its size rests on the assumed 0.10 eV, and the ranking rests on the step sizes chosen: Δμ higher by 0.002 eV gives 10.1 nm. Real sides need not be perfectly stationary, and in continuum theory even the slow growth assumed here replaces the late inverse-time law by arrest. With random layers the side then fluctuates about L*. Assumption A3 is weakest at the start: with 1 s to cross the facet, Lemma 2 gives (7/15) × 0.3835 = 0.18 further nuclei per layer. With the same spreading time this falls to 0.003 after one hour.

Uneven adatom density matters less, provided the diffusion length is much larger than the facet and the density at the rim is not far below the product of supply and adatom lifetime. For uniform supply F, diffusivity D and fixed density at the rim, the excess at the centre is at most 0.0737FL²/D, the number being the central value of the solution of −∇²φ = 1 on a unit square with φ = 0 at its edge. Desorption lowers the net supply at the rim density n to F − n/τₐ, where τₐ is the adatom lifetime. For n < Fτₐ the relative excess is therefore at most 0.0737(L/λ)²(Fτₐ/n − 1), where λ = √(Dτₐ) is the diffusion length. With n = Fτₐ/2 and λ = 1000 nm this is 9.4×10⁻⁴ at L0. For a dilute adatom gas Δμ rises by kT times this fraction, and, with the prefactor of J held fixed, ln J rises by i* = 17 times it, so J changes by at most about 1.6%. For n = Fτₐ/10 the bound on the excess is nine times larger, and J could change by about 15%. A shorter diffusion length removes this margin: for λ = 100 nm and n = Fτₐ/2 the central excess at L0 is about 0.09, J averaged over the top doubles, and A2 fails. The numerical output lists the remaining intermediate values.

Table of computed values

```
lattice constant                     0.5653 nm
layer height h                       0.2827 nm
side inclination theta               45.00 deg
side lost per layer delta            0.5653 nm
number of layers N                   200
initial side L0                      113.06 nm
nucleation rate J                    3.0e-05 nm^-2 s^-1
run time                             3600 s
first-layer rate J L0^2              0.3835 s^-1
initial top growth rate              0.1084 nm/s
planar growth rate                   0.2827 nm/s
window opens 1/(J delta L0)          522 s
window ends 1/(J delta^2)            1.043e+05 s
side after run, continuum            14.31 nm
late-time asymptote after run        16.38 nm
top growth rate after run            0.00174 nm/s
side after run, master eq. mean      14.22 nm
side after run, master eq. spread    1.64 nm
spread from formula                  1.64 nm
side after run, random nuclei mean   14.22 nm
side after run, random nuclei spread 1.67 nm
mean closing time * J delta^2        1.6399
large-N limit pi^2/6                 1.6449
mean closing time                    1.711e+05 s
mean closing time                    47.5 h
relative spread of closing time      0.6344
share of time in last ten layers     0.9450
continuum side at mean closing time  0.344 nm
at J delta^2 t = 5: mean L/delta      0.01341
at J delta^2 t = 5: continuum L/delta 0.19980
temperature, kT                      973 K, 0.08385 eV
step energy gamma                    0.35 eV/nm
driving force dmu                    0.060 eV
area per pair omega                  0.1598 nm^2
critical radius                      0.932 nm
nucleation barrier                   1.025 eV
pairs in critical nucleus            17.1
layer stops paying below L           3.73 nm
continuum time to reach that L       15294 s
layer fill time                      1.0 s
further nuclei per layer, start      0.179
further nuclei per layer, after run  0.0029
side with rim exclusion              16.14 nm
assumed side-facet speed             2.83e-04 nm/s
arrest side L*                       6.87 nm
side with growing side facets        15.39 nm
assumed rim barrier drop             0.10 eV
rim rate ratio, length c             3.30, 8.56 nm
side with rim nucleation             10.51 nm
side with fill time per layer        14.94 nm
dmu + 0.001 eV: J factor, side       1.222, 11.98 nm
T + 5 K: J factor, side              1.064, 13.54 nm
adatom diffusion length              1000 nm
centre factor of square              0.07367
adatom density excess at L0          9.42e-04
resulting relative change of J       0.0161
```
